# Thermal emission time of a trapped electron at 400 K

## The problem

A charge-trap memory cell stores its information as electrons held in traps inside an insulating layer. Consider one kind of trap, with its level a depth $E=1.5$ eV below the conduction-band edge of that layer. The layer is at $T=400$ K, and the attempt frequency of the trap at this temperature is $\nu=10^{13}$ per second.

(a) Find how the rate of thermal emission from the trap into the band depends on $E$ and $T$, and what the attempt frequency stands for.

(b) Find the mean time an electron stays in the trap, and the law by which the stored charge decays.

(c) Evaluate the mean time, the half-life and the fraction of electrons left after one day.

Assume that the traps are alike and independent, that no electric field acts on them, that electrons leave by thermal emission alone and not by tunnelling, and that an emitted electron leaves the layer without being caught again. A trap holds either no electron or one; a second electron is kept out by repulsion.

## Hints

**Hint 1.** The emission rate is hard to calculate directly, because it involves the way the lattice hands energy to the electron. The reverse process, capture, is easier to describe. In thermal equilibrium the two must balance, and equilibrium statistics gives the ratio of filled to empty traps.

**Hint 2.** Describe capture by a cross section $\sigma$: an electron of speed $v$ is caught as if the trap were a target of area $\sigma$. Sum over the electrons in the band. The Fermi level should drop out of the emission rate.

**Hint 3.** If the probability of escape in a short time $dt$ is $r\,dt$, whatever the time already spent in the trap, the probability of still being there obeys a simple differential equation.

**Hint 4.** Evaluate the ratio $E/kT$ first, and keep several digits. It stands in an exponent, so a small relative error in it becomes a large one in the time.

## Solution

### (a) The emission rate

**Filled and empty traps in equilibrium.** Measure energies from the conduction-band edge, so that an electron in the trap has energy $-E$. Let $E_F$ be the Fermi level on the same scale; it is negative when it lies below the band edge. In equilibrium a state with $N$ electrons and energy $U$ has the statistical weight $\exp[-(U-NE_F)/kT]$.

The empty trap has $N=0$ and $U=0$, hence weight 1. The filled trap has $N=1$ and $U=-E$, hence weight $\exp[(E+E_F)/kT]$, and there are two such states, one for each spin direction. The ratio of probabilities is therefore

$$\frac{P_{\rm filled}}{P_{\rm empty}}=2\exp\!\left(\frac{E+E_F}{kT}\right).$$

**Balance.** Let $C$ be the capture rate of an empty trap and $r$ the emission rate of a filled one. The trap exchanges electrons with the band alone, and in equilibrium its mean occupation is constant. Gains and losses must then be equal:

$$C\,P_{\rm empty}=r\,P_{\rm filled},\qquad\text{so}\qquad r=C\,\frac{P_{\rm empty}}{P_{\rm filled}}=\frac{C}{2}\exp\!\left(-\frac{E+E_F}{kT}\right).$$

**Capture rate.** Take a parabolic band, in which an electron of momentum $p$ has energy $\varepsilon=p^2/2m$, with $m$ its effective mass. Counting two spin directions and one state per volume $h^3$ of phase space, the number of states per unit volume between $p$ and $p+dp$ is $2\cdot4\pi p^2dp/h^3$. From $\varepsilon=p^2/2m$ follows $p\,dp=m\,d\varepsilon$, so $p^2dp=mp\,d\varepsilon$. The density of states per unit energy is then

$$D(\varepsilon)=\frac{8\pi m\,p}{h^3}=\frac{8\pi m\sqrt{2m\varepsilon}}{h^3}.$$

The speed is $v=p/m$. The product needed for the capture rate is simple:

$$D\,v=\frac{8\pi m\,p}{h^3}\,\frac{p}{m}=\frac{8\pi p^2}{h^3}=\frac{16\pi m\,\varepsilon}{h^3}.$$

If the Fermi level lies many $kT$ below the band edge, the band is nearly empty and the Fermi occupation reduces to $\exp[(E_F-\varepsilon)/kT]$. In a time $dt$ a trap catches the electrons of speed $v$ found in a volume $\sigma v\,dt$. With $\sigma$ taken as independent of energy,

$$C=\sigma\int_0^\infty D\,v\;e^{(E_F-\varepsilon)/kT}\,d\varepsilon=\frac{16\pi m\sigma}{h^3}\,e^{E_F/kT}\int_0^\infty\varepsilon\,e^{-\varepsilon/kT}\,d\varepsilon .$$

Integration by parts gives the last integral. The boundary term $-kT\,\varepsilon\,e^{-\varepsilon/kT}$ vanishes at both ends, and what remains is $kT\int_0^\infty e^{-\varepsilon/kT}d\varepsilon=(kT)^2$. Hence

$$C=\frac{16\pi m\sigma(kT)^2}{h^3}\,e^{E_F/kT}.$$

**Result.** Insert $C$ into the balance. The factor $e^{E_F/kT}$ cancels against $e^{-E_F/kT}$, and the two spin states turn 16 into 8:

$$r=\nu\,e^{-E/kT},\qquad \nu=\frac{8\pi m\sigma(kT)^2}{h^3}.$$

The units are right: $m\sigma(kT)^2/h^3$ has the unit kg m²/(J s³), and since 1 J is 1 kg m²/s², this is 1/s.

The Fermi level had to drop out. Emission into a nearly empty band is a matter between the trap and the lattice, and does not depend on how many electrons the band happens to contain. For the same reason the rate found from equilibrium may be used in the memory cell, where the stored charge as a whole is not in equilibrium. What is needed is that the lattice has the temperature $T$ and that the band states are free to receive the electron.

As a test, the capture integral was evaluated numerically with the full Fermi occupation, for three positions of the Fermi level. The emission rate obtained from the balance agreed with the formula to better than one part in a million each time.

**What the attempt frequency means.** One may picture the electron as trying to escape $\nu$ times per second, each attempt succeeding with probability $e^{-E/kT}$. The picture gives the right rate, but the derivation did not use it. In this model $\nu$ is a prefactor that measures how readily the trap captures electrons, and it need not be the frequency of any vibration. It also grows as $T^2$ if $\sigma$ is constant. At the single temperature of this problem the given value is all that is needed.

The formula also shows what the given value implies. Solving for the cross section,

$$\sigma=\frac{\nu h^3}{8\pi m(kT)^2},$$

gives $4.2\times10^{-14}$ cm² at 400 K for the free-electron mass. This is the area of a disc with a radius of about one nanometre. Another effective mass would change $\sigma$ in inverse proportion, since $\nu$ fixes the product $m\sigma$.

### (b) The decay law and the mean time

Let $S(t)$ be the probability that an electron trapped at time zero is still there at time $t$. To be there at $t+dt$ it must have survived until $t$ and then not escaped during $dt$:

$$S(t+dt)=S(t)\,(1-r\,dt).$$

Subtracting $S(t)$ and dividing by $dt$ gives $dS/dt=-rS$. With $S(0)=1$ the solution is

$$S(t)=e^{-rt}.$$

For a large number of equal, independent traps, $S(t)$ is also the fraction of the stored electrons that remain.

The probability of escape between $t$ and $t+dt$ is $S(t)\,r\,dt$, so the mean emission time is

$$\tau=\int_0^\infty t\,r\,e^{-rt}\,dt=\Big[-t\,e^{-rt}\Big]_0^\infty+\int_0^\infty e^{-rt}\,dt=0+\frac1r .$$

Together with part (a),

$$\tau=\frac{1}{\nu}\,e^{E/kT}.$$

The half-life follows from $e^{-rt_{1/2}}=\tfrac12$, which gives $t_{1/2}=\tau\ln2$. It is shorter than the mean, because the few electrons that stay very long raise the mean without affecting the time at which half are gone.

The step that carries the decay law is the constant escape probability. It requires that the trap keeps no memory of how long it has been filled. This is reasonable when the lattice around the trap comes to equilibrium in a time much shorter than $\tau$. For a very shallow trap, with $E$ comparable to $kT$, the formula would give a time of only a few times $1/\nu$. The lattice might then not settle before the escape, and the argument would lose its basis.

### (c) The numbers

The thermal energy at 400 K is

$$kT=8.617333\times10^{-5}\ \text{eV/K}\times400\ \text{K}=0.034469\ \text{eV}.$$

The trap is deep on this scale:

$$\frac{E}{kT}=\frac{1.5\ \text{eV}}{0.034469\ \text{eV}}=43.517,\qquad e^{E/kT}=7.93\times10^{18}.$$

The mean emission time is

$$\tau=\frac{7.93\times10^{18}}{10^{13}\ \text{s}^{-1}}=7.93\times10^{5}\ \text{s}.$$

A day has 86400 s, so this is 9.18 days, or roughly nine days. The emission rate is $r=1/\tau=1.26\times10^{-6}$ per second.

Two very large numbers work against each other here. The attempt frequency alone would empty the trap in $10^{-13}$ s. The Boltzmann factor, $1.26\times10^{-19}$, stretches this to days. In the picture of attempts, an electron makes on average about $8\times10^{18}$ of them before one succeeds.

The half-life is $9.18\ \text{days}\times\ln2=6.36$ days. The fraction left after one day is

$$S(1\ \text{day})=e^{-1/9.18}=0.897,$$

so about 10 percent of the electrons have gone by then. After the time $\tau$ itself a fraction $e^{-1}=0.368$ remains. The mean time is thus not a moment at which the charge suddenly disappears, and a memory cell may fail well before it. If the cell tolerates the loss of a fraction $q$ of its charge, then $e^{-t/\tau}=1-q$, and the retention time is

$$t_q=-\tau\ln(1-q).$$

For small $q$ this is close to $q\tau$. Under the assumptions made here, a cell that can afford to lose little charge therefore keeps its information for only a small part of the mean emission time.

The decay was also followed in one-minute steps, with the escape probability of each step taken from the numerical balance. The mean time came out as 9.18 days again, and the half-life and the remaining fractions agreed with the formulas within the error set by the step.

**How far the answer can be trusted.** Taking the logarithm of the result gives $\ln\tau=E/kT-\ln\nu$. A small relative change in $E$, at fixed $T$ and $\nu$, changes $\ln\tau$ by 43.5 times that amount. An error of 1 percent in the depth therefore changes $\ln\tau$ by about 0.44, which is a factor of about one and a half in the time. The attempt frequency is far more forgiving: a factor of two in $\nu$ is a factor of two in $\tau$. The three digits in 9.18 days belong to the arithmetic with the given round values. For a real trap, the accuracy with which the depth is known would decide whether even the first digit means anything.

**When the assumptions fail.** The absence of a field is doubtful in a real cell, because the stored charge itself produces one. A field can lower the barrier and so shorten the emission time. The times found here are those of a trap without a field, not a forecast for a device. Two other assumptions can be relaxed with little work.

Suppose first that the electron can also tunnel out, at a constant rate $r_t$. The probability of leaving in $dt$ is then $(r+r_t)\,dt$, and the argument of part (b) gives the mean time $1/(r+r_t)$. This is shorter than $\tau$. On cooling, $r$ falls towards zero, and if $r_t$ does not, the mean time levels off at $1/r_t$ instead of growing without limit.

Suppose next that there is no tunnelling, but that an emitted electron has a probability $p<1$, the same after every emission, of being caught by another trap of the same kind before it leaves the layer. The first stay in a trap is certain, a second occurs with probability $p$, a third with probability $p^2$, and so on. The mean number of stays is

$$1+p+p^2+\dots=\frac{1}{1-p}.$$

Each stay lasts $\tau$ on average. If the time spent moving between traps is negligible, the electron remains in the layer for a mean time $\tau/(1-p)$. Recapture thus lengthens the mean time in the layer, and $\tau$ is a lower limit to this mean as long as thermal emission is the only way out of a trap. It is not a lower limit to the retention time $t_q$, which can be much shorter than $\tau$ when little loss is tolerated.

## Two variations

### Variation 1: a trap 0.1 eV shallower

*How long does an electron stay in a trap of depth 1.4 eV, with the same temperature and attempt frequency?*

Dividing the two emission times removes the attempt frequency:

$$\frac{\tau(E)}{\tau(E-\delta)}=\frac{e^{E/kT}}{e^{(E-\delta)/kT}}=e^{\delta/kT}.$$

With $\delta=0.1$ eV and $kT=0.034469$ eV this factor is 18.2. The mean time drops from 9.18 days to 0.504 days, about half a day. A change of depth by one part in fifteen has turned a retention of more than a week into one of hours.

The factor $e^{\delta/kT}$ does not contain $E$, so in this model the same shift has the same effect on a trap of any depth. Two consequences follow.

- If an electric field lowers the barrier by $\delta$ and leaves $\nu$ unchanged, it shortens the emission time by the same factor.
- If a layer contains traps of several depths, its charge does not decay as a single exponential. The shallow traps empty first, and the loss slows down as the deeper ones are left.

### Variation 2: a layer 10 K hotter

*How long does an electron stay in the original trap, 1.5 eV deep, at 410 K?*

Suppose first that $\nu$ keeps its value. The ratio of the times is

$$\frac{\tau(410\ \text{K})}{\tau(400\ \text{K})}=\exp\!\left[\frac{E}{k}\left(\frac{1}{410\ \text{K}}-\frac{1}{400\ \text{K}}\right)\right].$$

The bracket is negative, so the time becomes shorter. It is now 3.17 days, about a third of its value at 400 K.

Part (a) found that $\nu$ grows as $T^2$ when the cross section is constant. The attempt frequency is then larger by the factor $(410/400)^2=1.05$, and the mean time becomes $3.17\ \text{days}/1.05=3.02$ days. The correction is about 5 percent, while the exponential changed the time by a factor of nearly three. For a trap as deep as this one, with $E$ much larger than $2kT$, the exponential dominates over a small step in temperature.

The $T^2$ matters more when the depth is to be found from emission times measured at several temperatures. Write $\beta=1/kT$. Since $\nu$ is proportional to $T^2$, and hence to $\beta^{-2}$,

$$\ln\tau=E\beta+2\ln\beta+\text{constant},\qquad \frac{d\ln\tau}{d\beta}=E+\frac{2}{\beta}=E+2kT.$$

The slope of $\ln\tau$ against $1/kT$ therefore overestimates the depth by $2kT$, which is about 0.07 eV at 400 K. By Variation 1, an error of that size is not harmless if the depth is then combined with an attempt frequency from another source. Plotting $\ln(\tau T^2)$ instead removes the term $2\ln\beta$, and the slope is then $E$ itself, provided that the cross section and the depth do not change with temperature.

The main values of the solution and of both variations are listed in the numerical output.

## Computed results

```
Trap depth E: 1.5 eV
Temperature T: 400 K
Attempt frequency nu: 1.0e+13 1/s
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy kT: 0.034469 eV
Ratio E/kT: 43.5169 (no unit)
exp(E/kT): 7.9281e+18 (no unit)
Boltzmann factor exp(-E/kT): 1.2613e-19 (no unit)
Emission rate r: 1.2613e-06 1/s
Mean emission time tau: 7.9281e+05 s
Mean emission time tau: 9.18 days
Mean time from step-by-step decay: 9.18 days
Half-life: 6.36 days
Fraction left after one day: 0.8967 (no unit)
Fraction left after tau: 0.3679 (no unit)
Cross section giving nu, free-electron mass: 4.17e-14 cm^2
Shallower trap depth: 1.4 eV
Its mean emission time: 0.504 days
Factor by which it is shorter: 18.2 (no unit)
Higher temperature: 410 K
Mean time there, nu fixed: 3.17 days
Mean time there, nu growing as T^2: 3.02 days
```
